APPENDIX: LIMITS AND SCALING OF THE TRANSVERSE PETERMANN FACTOR IN A THERMALLY AND GAIN-GUIDED SEMICONDUCTOR LASER

1. Model and conventions

A stripe-geometry semiconductor laser emits along z. Vertically, a real index step confines the light to a real mode function. Laterally, along x, the light is guided by the gain profile and by the heated index profile. Both profiles are uniform along z, and the facets are flat and laterally uniform, so a mode keeps its lateral shape on reflection. Fields vary as exp(−iωt), and forward waves as exp(ik₀z). Here k_v = ω/c = 2π/λ, k₀ = n₀k_v, n₀ is the effective index on the axis and g is the modal power gain per length.

The profiles are parabolic over the extent of the mode:

g(x) = g₀ − g₂x²/2, with g₂ > 0
n(x) = n₀ − n_T x²/2 + αg₂x²/(4k_v)

The term in n_T is the thermal guide, positive for an index raised at the warm centre. The last term is the carrier contribution, with α = −2k_v(dn/dN_c)/(dg/dN_c) and N_c the carrier density. For α > 0 the index is lowered where the gain is high, so the carriers act as an antiguide.

With k(x) = k_v n(x) − ig(x)/2, the paraxial equation for a lateral mode ψ(x)exp(iκz), the factor exp(ik₀z) being split off, is

κψ = ψ″/(2k₀) + [k(x) − k₀]ψ,
k(x) − k₀ = −ig₀/2 − (N − iG)x²/(2k₀),
G = k₀g₂/2, N = k₀(k_v n_T − αg₂/2).

The function ψ = exp(−qx²), with q = a + ib, obeys ψ″ = (4q²x² − 2q)ψ. It is therefore a mode if 4q² = N − iG, and confinement selects the root with a > 0. Since 2ab = −G/4, b is negative: the phase −bx² grows outward and the wavefront diverges from the gain maximum.

2. Why the noise is enhanced

The operator on the right of the mode equation is symmetric under ∫fh dx without complex conjugation. Modes with different κ thus satisfy ∫ψₘψₙ dx = 0, whereas ∫ψₘ*ψₙ dx need not vanish. The second even mode, ψ₂ = (4qx² − 1)exp(−qx²), shows this. Its conjugated overlap with the fundamental, divided by ∫|ψ|² dx, is q/a − 1 = ib/a.

Let spontaneous emission add a source s_p(x,z) to ∂E/∂z, with ⟨s_p*(x,z)s_p(x′,z′)⟩ = Dδ(x − x′)δ(z − z′) and constant D. Projection with ψ gives the amplitude c of the mode:

dc/dz = iκc + ∫ψs_p dx / ∫ψ² dx.

The source feeds |c|² at the rate D∫|ψ|² dx/|∫ψ² dx|² per length. Multiplication by ∫|ψ|² dx converts this into power, DK, with

K = (∫|ψ|² dx)² / |∫ψ² dx|².

Because |∫ψ² dx| ≤ ∫|ψ|² dx, K ≥ 1, with equality if ψ has a constant phase. A small kick of random phase changes the phase of c with variance ⟨|δc|²⟩/(2|c|²). At mode power P the direct phase diffusion per length is therefore DK/(2P), proportional to K at fixed D and P.

For the Gaussian mode, ∫|ψ|² dx = √(π/2a) and ∫ψ² dx = √(π/2q), hence

K = |q|/a = √(1 + b²/a²).

The first odd mode, x exp(−qx²), has integrals proportional to a^(−3/2) and q^(−3/2), so its factor is K³. In a guide with two separable transverse directions the integrals factorise, and the factors of the two directions multiply.

3. Dimensional analysis

N and G both have the dimension length⁻⁴. Measuring x in units of G^(−1/4) leaves one number in the mode equation for the shape of ψ:

s = N/G = τ − α, τ = 2k_v n_T/g₂.

K is unchanged when x or ψ is rescaled, so it is a function of s alone. Writing s = cot θ with 0 < θ < π gives q ∝ exp(−iθ/2) and K = 1/cos(θ/2), or

K² = 2√(1 + s²)[√(1 + s²) − s].

Its logarithmic slope is

d ln K/ds = −[√(1 + s²) − s]/[2(1 + s²)] < 0,

so added thermal focusing lowers K at every s, and added antiguiding raises it.

The 1/e² half-width of the intensity, W = 1/√a, does carry a length scale:

W² = 2√2 [√(1 + s²) − s]^(1/2)/√G.

The modal gain is −2 Im κ = g₀ − δg, with the penalty

δg = 2|b|/k₀ = {G[√(1 + s²) − s]/2}^(1/2)/k₀.

It equals g₂/(8a), the average of g₂x²/2 over the mode intensity.

4. The three regimes

Strong thermal guiding, s → +∞. Expansion in 1/s gives

K = 1 + 1/(8s²) − 9/(128s⁴) + …

The excess noise vanishes as the square of G/N. The width tends to W² = 2/√N, set by the index, and the penalty to δg = G/(2k₀√N).

Balance, |s| → 0. The thermal guide cancels the carrier antiguide, and gain alone confines the mode:

K = √2 (1 − s/2 + 3s²/8 + …).

Here |b| = a and W² = 2√2/√G. The correction is linear in s, so K responds to a small imbalance in first order and with the sign of the imbalance.

Strong antiguiding, s → −∞:

K = 2|s| + 3/(4|s|) + …

The factor grows without bound. The width follows W² = 4√|s|/√G, and the penalty tends to √|N|/k₀, which no longer contains the gain curvature except through N. The factor of the first odd mode grows as 8|s|³.

5. Crossovers

Three values of s divide the regimes.

(i) The antiguided law 2|s| meets the balanced value √2 at s = −1/√2.
(ii) K = 2 at s = −1/√3, where θ = 2π/3.
(iii) The guided law 1 + 1/(8s²) meets √2 at s = 1/√[8(√2 − 1)] = 0.549.

Inverting K(s) gives the thermal guiding needed for a prescribed factor:

s = (2 − K²)/[2√(K² − 1)].

For K = 1 + ε with ε → 0 this becomes s = 1/√(8ε). Reducing the excess noise fourfold thus takes twice the value of s in this limit.

6. Scaling with the device parameters

Let the gain fall by Δg, and the thermal part of the index by Δn, between the axis and x = w. Then g₂ = 2Δg/w², n_T = 2Δn/w² and

τ = 2k_vΔn/Δg, G = k₀Δg/w².

Size. At fixed Δn, Δg and α, w cancels from s and K. The mode half-width W grows as √w and the penalty δg falls as 1/w. If the index drop Δn is instead reached at a different distance w_T, τ is multiplied by (w/w_T)².

Wavelength. At fixed Δn, Δg and α, τ ∝ 1/λ. For Δn > 0 a longer wavelength lowers s and raises K.

Gain contrast. At fixed Δn > 0 and α, the limit Δg → 0 drives τ to infinity, and K − 1 → Δg²/(32k_v²Δn²). With Δn = 0, s = −α for every Δg > 0, and K stays at its antiguided value however weak the gain contrast. The limits Δg → 0 and Δn → 0 therefore do not commute. In the second case the mode spreads as W ∝ Δg^(−1/4), so the parabola has to extend ever further.

Antiguiding parameter. Without heating, small α gives K = √2(1 + α/2 + 3α²/8 + …) and large α gives K = 2α + 3/(4α) + … The leading terms √2 and 2α meet at α = 1/√2.

Heating. Let the axis be warmer than x = w by ΔT, with Δn = n′ΔT and n′ = dn/dT > 0 constant. Then

s = ΔT/T₁ − α, T₁ = Δg/(2k_v n′).

T₁ is the temperature difference that changes s by one. Balance lies at ΔT = αT₁.

7. Numbers for a model laser

All parameters here are assumed and describe a model device: λ = 980 nm, n₀ = 3.5, w = 30 µm, Δg = 100 cm⁻¹, α = 3 and n′ = 2 × 10⁻⁴ K⁻¹. They are held fixed while ΔT varies.

The heating scale is T₁ = 3.90 K, and balance is reached at ΔT = 11.7 K, where Δn = 0.00234. At that point K = √2, and ln K falls by 0.128 per kelvin of further heating.

Results at five temperature differences:

ΔT = 0 K: s = −3.00, K = 6.24, W = 21.1 µm, δg = 12.4 cm⁻¹
ΔT = 5 K: s = −1.72, K = 3.84, W = 18.6 µm, δg = 9.58 cm⁻¹
ΔT = 10 K: s = −0.435, K = 1.82, W = 14.9 µm, δg = 6.15 cm⁻¹
ΔT = 15 K: s = 0.847, K = 1.102, W = 11.0 µm, δg = 3.39 cm⁻¹
ΔT = 25 K: s = 3.41, K = 1.0103, W = 8.24 µm, δg = 1.89 cm⁻¹

The largest W in this list is smaller than w, so the 1/e² points of every listed mode lie inside the reference distance.

The limiting laws can be compared with the closed form at both ends of the list. For the unheated laser, 2α + 3/(4α) gives 6.250 against K = 6.243. At the highest ΔT, 1 + 1/(8s²) gives 1.0107 against K = 1.0103. The first odd mode of the unheated laser has the factor K³ = 243.

In temperature, the crossovers of section 5 read as follows. The antiguided law meets the balanced value at ΔT = 8.94 K, K = 2 is passed at 9.45 K, and the guided law meets the balanced value at 13.8 K. An excess K − 1 of 0.01 requires s = 3.46 and ΔT = 25.2 K.

In this model, heating the axis moves the laser from the antiguided regime through balance into the thermally guided one. Along the way the excess spontaneous emission, the mode width and the gain penalty all fall, because each decreases with s at fixed G.